**Examination question.** Hartree atomic units are used: energies in hartree (Ha), lengths in bohr. A closed-shell spherical atom is described by spin-unpolarized Kohn-Sham orbitals, taken real, in a local potential $v_s(r)$ that vanishes at infinity and behaves as $-Z/r$ at the nucleus:

$$-\tfrac12\nabla^2\phi_k+v_s\phi_k=\varepsilon_k\phi_k,\qquad n=\sum_k f_k\phi_k^2,\qquad \tau=\tfrac12\sum_k f_k|\nabla\phi_k|^2 .$$

The non-interacting kinetic energy is $T_s=\int\tau\,d^3r$, the von Weizsäcker energy is $T_W=\int t_W\,d^3r$ with $t_W=\tfrac12|\nabla\sqrt n|^2=|\nabla n|^2/8n$, the Pauli energy is $T_P=T_s-T_W$, and the Pauli potential is $v_P=\delta T_P/\delta n$. The highest occupied eigenvalue is $\varepsilon_H$. A shell $i$ has orbitals $R_i(r)Y_{l_im}$, total occupation $f_i$ shared equally among its $m$ values, and $u_i=rR_i$. The radial density is $D=4\pi r^2n=\sum_i f_iu_i^2$ and the shell weights are $w_i=f_iu_i^2/D$. All data are self-consistent LDA results (Slater exchange, VWN5 correlation). "Exact" means exact for the given Kohn-Sham density: $T_s$ is not approximated, while the density itself is that of the LDA.

## Part (a)

Find $v_P$ in terms of $v_s$, $\varepsilon_H$ and the density, say what fixes its additive constant, and give the eigenvalue equation obeyed by $\sqrt D$.

**Model answer.** The expectation value of the Kohn-Sham equation gives $T_s=\sum_k f_k\varepsilon_k-\int v_sn\,d^3r$. Change the potential by $\delta v$ at fixed occupations. First-order perturbation theory gives $\delta\varepsilon_k=\int\phi_k^2\,\delta v$, so $\sum_k f_k\,\delta\varepsilon_k=\int n\,\delta v$, and

$$\delta T_s=\int n\,\delta v-\int n\,\delta v-\int v_s\,\delta n=-\int v_s\,\delta n .$$

Here $\int\delta n=0$, so the derivative is fixed up to a constant. To fix the constant, remove charge at fixed potential. The system remains a non-interacting ground-state ensemble if the charge leaves the highest shell (in neon, equally from its three orbitals). With $\delta n=\delta f\,\rho_H$ and $\rho_H$ the normalized density of that shell,

$$\delta T_s=\varepsilon_H\,\delta f-\int v_s\rho_H\,\delta f=\int(\varepsilon_H-v_s)\,\delta n .$$

The expression $\int(\varepsilon_H-v_s)\delta n$ also reproduces the first variation, because the constant multiplies $\int\delta n=0$. Hence $\delta T_s/\delta n=\varepsilon_H-v_s$ on the electron-removal side. On the addition side the same argument puts the lowest empty eigenvalue in place of $\varepsilon_H$, which shifts $v_P$ by the Kohn-Sham gap and moves no extremum.

For $T_W$, integrate by parts, the surface term vanishing with the density, and use $\delta\sqrt n=\delta n/2\sqrt n$:

$$\delta T_W=\int\nabla\sqrt n\cdot\nabla\delta\sqrt n=-\int\frac{\nabla^2\sqrt n}{2\sqrt n}\,\delta n,\qquad v_W=-\frac{\nabla^2\sqrt n}{2\sqrt n}.$$

For a spherical density $\sqrt n=\sqrt D/(\sqrt{4\pi}\,r)$, and $\nabla^2(g/r)=g''/r$, so $v_W=-(\sqrt D)''/2\sqrt D$. Then

$$v_P=\varepsilon_H-v_s-v_W,\qquad \Big[-\tfrac12\frac{d^2}{dr^2}+v_s+v_P\Big]\sqrt D=\varepsilon_H\sqrt D .$$

Since $\sqrt D$ has no node, it is the ground state. The Pauli potential is what must be added to $v_s$ so that $N$ bosons in a single s orbital have the fermion density.

## Part (b)

Eliminate $v_s$ and write $v_P$ as a sum of a kinetic part and a part containing the eigenvalues. Explain why the second is called the response part.

**Model answer.** Differentiating $n$ twice gives $\nabla^2n=2\sum_kf_k|\nabla\phi_k|^2+2\sum_kf_k\phi_k\nabla^2\phi_k=4\tau+2\sum_kf_k\phi_k\nabla^2\phi_k$, so $-\tfrac12\sum_kf_k\phi_k\nabla^2\phi_k=\tau-\tfrac14\nabla^2n$. Multiply each Kohn-Sham equation by $f_k\phi_k$ and sum; $v_s$ factors out because it is local and common to all orbitals:

$$\tau-\tfrac14\nabla^2n+v_sn=\sum_kf_k\varepsilon_k\phi_k^2 .$$

The same identity applied to the single function $\sqrt n$ gives $nv_W=-\tfrac12\sqrt n\,\nabla^2\sqrt n=t_W-\tfrac14\nabla^2n$. Insert both into $nv_P=n\varepsilon_H-nv_s-nv_W$:

$$nv_P=n\varepsilon_H-\Big[\sum_kf_k\varepsilon_k\phi_k^2-\tau+\tfrac14\nabla^2n\Big]-t_W+\tfrac14\nabla^2n .$$

The Laplacians cancel, and $n\varepsilon_H=\sum_kf_k\varepsilon_H\phi_k^2$, so

$$v_P=v_{\rm kin}+v_{\rm resp},\qquad v_{\rm kin}=\frac{\tau-t_W}{n},\qquad v_{\rm resp}=\frac1n\sum_kf_k(\varepsilon_H-\varepsilon_k)\phi_k^2 .$$

By definition $T_P=\int n\,v_{\rm kin}\,d^3r$. Varying this product gives $v_P(\mathbf r)=v_{\rm kin}(\mathbf r)+\int n(\mathbf r')\,\delta v_{\rm kin}(\mathbf r')/\delta n(\mathbf r)\,d^3r'$. The last term, the response of the Pauli energy per electron to a change of density, therefore equals $v_{\rm resp}$. With one occupied spatial orbital, $\tau=t_W$ and $\varepsilon_k=\varepsilon_H$, so both parts vanish. With a nonlocal potential the factoring step fails and the formula does not follow.

## Part (c)

Express both parts through the $u_i$, determine their signs, bound $v_{\rm resp}$, and derive a relation between $T_P$ and $v_P$ from uniform scaling.

**Model answer.** The addition theorem gives $\sum_mY_{lm}^2=(2l+1)/4\pi$. Apply the angular Laplacian $\Delta_\Omega$, with $\Delta_\Omega Y_{lm}=-l(l+1)Y_{lm}$, to this constant: $0=2\sum_m|\nabla_\Omega Y_{lm}|^2-2l(l+1)\sum_mY_{lm}^2$, so $\sum_m|\nabla_\Omega Y_{lm}|^2=l(l+1)(2l+1)/4\pi$. Since $|\nabla(RY)|^2=R'^2Y^2+R^2|\nabla_\Omega Y|^2/r^2$ and each orbital carries $f_i/(2l_i+1)$,

$$4\pi n=\sum_if_iR_i^2,\qquad 4\pi\tau=\tfrac12\sum_if_i\Big[R_i'^2+\frac{l_i(l_i+1)}{r^2}R_i^2\Big],\qquad 4\pi t_W=\frac{(\sum_if_iR_iR_i')^2}{2\sum_if_iR_i^2},$$

the last from $4\pi n'=2\sum_if_iR_iR_i'$. The radial part of $(\tau-t_W)/n$ has numerator $(\sum_if_iR_i^2)(\sum_jf_jR_j'^2)-(\sum_if_iR_iR_i')^2$ over $2(\sum_if_iR_i^2)^2$. In the double sum the terms $i=j$ cancel, and each pair contributes $f_if_j(R_i^2R_j'^2+R_j^2R_i'^2-2R_iR_i'R_jR_j')=f_if_j(R_iR_j'-R_jR_i')^2$, which is Lagrange's identity. With $R'=u'/r-u/r^2$ the $u_iu_j/r^3$ terms cancel, leaving $R_iR_j'-R_jR_i'=W_{ij}/r^2$ with $W_{ij}=u_iu_j'-u_ju_i'$. Also $\sum_if_iR_i^2=D/r^2$, so the powers $r^4$ cancel:

$$v_{\rm kin}=\sum_{i<j}\frac{f_if_jW_{ij}^2}{2D^2}+\sum_iw_i\frac{l_i(l_i+1)}{2r^2},\qquad v_{\rm resp}=\sum_iw_i(\varepsilon_H-\varepsilon_i).$$

Every term is non-negative. Because $\sum_iw_i=1$, $v_{\rm resp}$ is a weighted mean of the gaps, and $v_{\rm resp}\le\varepsilon_H-\varepsilon_{1s}$. Wherever $v_P$ exceeds this bound, $v_{\rm kin}$ is at least as large as the excess.

For scaling, the orbitals $\lambda^{3/2}\phi_k(\lambda\mathbf r)$ are the lowest eigenfunctions of $\lambda^2v_s(\lambda r)$ and yield $n_\lambda=\lambda^3n(\lambda r)$; their kinetic energy is $\lambda^2T_s$, and $T_W$ scales alike. The radial density becomes $4\pi r^2\lambda^3n(\lambda r)=\lambda D(\lambda r)$, whose $\lambda$ derivative at $\lambda=1$ is $D+rD'$. Differentiating $T_P[n_\lambda]=\lambda^2T_P$ gives

$$2T_P=\int_0^\infty v_P\,(D+rD')\,dr .$$

This relation is blind to the constant, since $\int(rD)'dr=0$.

## Part (d)

Find the limits of both parts at the nucleus and at large $r$, and evaluate the nuclear values. Near the nucleus $u_s\simeq b\,r$ and $u_p\simeq a\,r^2$. For Be ($1s^22s^2$): $\varepsilon=-3.85641,\,-0.20574$ Ha; $b=14.4972,\,-2.9742$ bohr$^{-3/2}$. For Ne ($1s^22s^22p^6$): $\varepsilon=-30.30585,\,-1.32281,\,-0.49803$ Ha; $b=60.4481,\,-14.3955$ bohr$^{-3/2}$; $a=28.7362$ bohr$^{-5/2}$.

**Model answer.** Let $B=\sum_sf_sb_s^2$, so $D\simeq Br^2$. For two s shells the radial equations $u_i''=2(v_s-\varepsilon_i)u_i$ give $W_{12}'=u_1u_2''-u_2u_1''=-2(\varepsilon_2-\varepsilon_1)u_1u_2=O(r^2)$. With $W_{12}(0)=0$ this makes $W_{12}=O(r^3)$ and its term $O(r^6/r^4)$, which vanishes. For an s–p pair $W=br\cdot2ar-ar^2\cdot b=abr^2$, and these terms sum to $\sum_sf_s\cdot6\,a^2b_s^2/2B^2=3a^2/B$. The centrifugal term is $(6a^2r^4/Br^2)\cdot2/2r^2=6a^2/B$. The p weight vanishes at $r=0$. Thus

$$v_{\rm kin}(0)=\frac{9a^2}{B},\qquad v_{\rm resp}(0)=\frac1B\sum_sf_sb_s^2(\varepsilon_H-\varepsilon_s).$$

For Be, $a=0$ and $v_{\rm kin}(0)=0$. The squares are $210.17$ and $8.846$, the gap is $3.85641-0.20574=3.65067$ Ha, and

$$v_P(0)=v_{\rm resp}(0)=3.65067\times\frac{210.17}{210.17+8.846}=3.503\ \text{Ha}.$$

For Ne the squares are $3653.97$ and $207.23$, so $B=7722.4$; $a^2=825.77$; the gaps are $29.80782$ and $0.82478$ Ha. Then

$$v_{\rm kin}(0)=\frac{9\times825.77}{7722.4}=0.962\ \text{Ha},$$

$$v_{\rm resp}(0)=\frac{2(3653.97\times29.80782+207.23\times0.82478)}{7722.4}=28.252\ \text{Ha},$$

and $v_P(0)=29.215$ Ha.

At large $r$, $u_i$ decays as $e^{-\kappa_ir}$ up to powers of $r$, with $\kappa_i=\sqrt{-2\varepsilon_i}$. The lower weights fall as $e^{-2(\kappa_i-\kappa_H)r}$ and $w_H\to1$. Writing $W_{ij}=u_iu_j(u_j'/u_j-u_i'/u_i)$ shows that a Wronskian term tends to $\tfrac12w_iw_j(\kappa_i-\kappa_j)^2$, which decays exponentially, as does $v_{\rm resp}$. The centrifugal term of the highest shell remains: $v_P\to l_H(l_H+1)/2r^2$. This is $1/r^2$ for Ne, the barrier that an s-type $\sqrt D$ needs in order to decay like a p orbital; for Be the decay is exponential. At $r=10$ bohr the computed $r^2v_P$ is $1.0012$ Ha bohr² for Ne and $0.0000$ for Be.

## Part (e)

For Be put $u_{1s}=\sqrt{D/2}\cos\theta$, $u_{2s}=\sqrt{D/2}\sin\theta$, with $u_{1s}>0$, $u_{2s}>0$ outside its node, and $\Delta=\varepsilon_{2s}-\varepsilon_{1s}$. Express both parts through $\theta$, find the equation for $\theta$ and the sign of $\theta'$, and obtain the radial derivatives of $v_{\rm kin}$, $v_{\rm resp}$, their sum and their difference.

**Model answer.** The substitution is allowed because $D=2(u_{1s}^2+u_{2s}^2)$, and $|\theta|<\pi/2$ because $u_{1s}>0$. With $A=\sqrt{D/2}$,

$$W=A\cos\theta\,(A'\sin\theta+A\theta'\cos\theta)-A\sin\theta\,(A'\cos\theta-A\theta'\sin\theta)=\tfrac12D\theta' .$$

Then $v_{\rm kin}=2\cdot2\,W^2/2D^2=\tfrac12\theta'^2$, and $w_{1s}=\cos^2\theta$ gives $v_{\rm resp}=\Delta\cos^2\theta$. From part (d), $W'=-2\Delta\,u_{1s}u_{2s}$, and $u_{1s}u_{2s}=\tfrac12D\sin\theta\cos\theta=\tfrac14D\sin2\theta$, so

$$(D\theta')'=-\Delta\,D\sin2\theta,\qquad \theta''=-\frac{D'}{D}\theta'-\Delta\sin2\theta .$$

The function $W$ starts at zero. Inside the 2s node $u_{1s}u_{2s}<0$ and $W$ rises. Outside it falls, towards $W(\infty)=-2\Delta\int_0^\infty u_{1s}u_{2s}\,dr=0$ by orthogonality. A function that falls strictly towards zero is positive, so $\theta'>0$ for all $r>0$: the angle climbs from a small negative value through zero at the node towards $\pi/2$.

Now $v_{\rm kin}'=\theta'\theta''$ and $v_{\rm resp}'=-2\Delta\cos\theta\sin\theta\,\theta'=-\Delta\,\theta'\sin2\theta$. Therefore

$$v_{\rm kin}'=-\theta'\Big[\frac{D'}{D}\theta'+\Delta\sin2\theta\Big],\qquad v_P'=-\theta'\Big[\frac{D'}{D}\theta'+2\Delta\sin2\theta\Big],$$

$$(v_{\rm kin}-v_{\rm resp})'=-\frac{D'}{D}\,\theta'^2 .$$

## Part (f)

Let $r_K<r_m<r_L$ be the inner maximum, the minimum and the outer maximum of $D$ in Be, and assume the 2s node $r_0$ lies between $r_K$ and $r_m$. Decide whether the intershell maximum of $v_P$ falls on the shell boundary defined by $r_m$, and order the characteristic radii.

**Model answer.** Between $r_K$ and $r_0$, $D'<0$, $\theta'>0$ and $\sin2\theta<0$, so both brackets are negative and $v_{\rm kin}$ and $v_P$ rise. At $r_0$ the brackets equal $(D'/D)\theta'<0$, so both still rise, while $v_{\rm resp}$ has its maximum there and reaches the bound $\Delta$. At $r_m$, $D'=0$ and $\sin2\theta>0$:

$$v_P'(r_m)=-2\Delta\,\theta'\sin2\theta<0,\qquad v_{\rm kin}'(r_m)=-\Delta\,\theta'\sin2\theta<0 .$$

Hence $v_P$ has a maximum strictly between $r_0$ and $r_m$, and it is not stationary at $r_m$. At a stationary point of $v_P$ in this interval, $v_{\rm kin}'=-v_{\rm resp}'=+\Delta\,\theta'\sin2\theta>0$, so $v_{\rm kin}$ is still rising and has a maximum further out, before $r_m$. Between $r_m$ and $r_L$ both brackets are positive and both functions fall. So

$$r_0<r(\max v_P)<r(\max v_{\rm kin})<r_m .$$

The difference $v_{\rm kin}-v_{\rm resp}$ rises where $D'<0$ and falls where $D'>0$, so its maximum on the interval $r_K<r<r_L$ lies exactly at $r_m$. The falling response step thus displaces the maxima inward: from $r_m$ for the difference to the kinetic peak, and from there to the peak of the sum.

Signs alone do not settle $r<r_K$ or $r>r_L$. Near the nucleus, $D\simeq Br^2$ in the $\theta$ equation gives $\theta'\simeq-\tfrac13\Delta\,r\sin2\theta_0$; the bracket is $-\tfrac23\Delta\sin2\theta_0+2\Delta\sin2\theta_0$, so $v_P'\simeq\tfrac49\Delta^2r\sin^22\theta_0>0$. That there is a single local maximum is a numerical finding, on a grid from $0.02$ to $5$ bohr. If the node lay where $D'\ge0$, or $D$ had no minimum, the argument would not apply.

## Part (g)

The tables give the computed profiles, with $N_<$ the number of electrons inside $r$. At the maximum of $v_P$ in Be, $\theta'=2.0349$ bohr⁻¹, $\sin2\theta=0.7371$ and $D'/D=-2.6449$ bohr⁻¹. Verify parts (e) and (f) for Be, say which part produces the peak in each atom, and state how well the peak marks the K/L boundary.

Beryllium:

| point | $r$ | $N_<$ | $v_{\rm kin}$ | $v_{\rm resp}$ | $v_P$ |
|---|---|---|---|---|---|
| max $D$ (K) | 0.2657 | 0.629 | 0.0239 | 3.5363 | 3.5602 |
| 2s node | 0.5989 | 1.621 | 0.4772 | 3.6507 | 4.1278 |
| max $v_P$ | 0.8718 | 1.927 | 2.0704 | 3.0588 | 5.1292 |
| max $v_{\rm kin}$ | 0.9626 | 1.983 | 2.3393 | 2.4630 | 4.8023 |
| $N_<=2$ | 0.9925 | 2.000 | 2.3085 | 2.2378 | 4.5463 |
| $w_{1s}=\tfrac12$ | 1.0465 | 2.029 | 2.1116 | 1.8253 | 3.9370 |
| min $D$ | 1.1075 | 2.060 | 1.7461 | 1.3916 | 3.1377 |

Neon:

| point | $r$ | $N_<$ | $v_{\rm kin}$ | $v_{\rm resp}$ | $v_P$ |
|---|---|---|---|---|---|
| max $D$ (K) | 0.1049 | 0.687 | 4.372 | 28.087 | 32.458 |
| 2s node | 0.2190 | 1.709 | 17.301 | 22.714 | 40.015 |
| max $v_P$ | 0.2237 | 1.739 | 17.841 | 22.206 | 40.047 |
| max $v_{\rm kin}$ | 0.2647 | 1.984 | 20.329 | 16.842 | 37.171 |
| $N_<=2$ | 0.2676 | 2.000 | 20.317 | 16.428 | 36.745 |
| $w_{1s}=\tfrac12$ | 0.2781 | 2.057 | 20.058 | 14.928 | 34.986 |
| min $D$ | 0.3082 | 2.217 | 17.782 | 10.794 | 28.576 |

**Model answer.** For Be the assumption of part (f) holds, since $0.2657<0.5989<1.1075$, and so does the ordering, $0.5989<0.8718<0.9626<1.1075$. At the peak $v_{\rm kin}=\tfrac12(2.0349)^2=2.0704$ Ha. There $w_{1s}>\tfrac12$, so $\cos2\theta=+\sqrt{1-0.7371^2}=0.6758$ and $v_{\rm resp}=\tfrac12\Delta(1+\cos2\theta)=1.82534\times1.6758=3.059$ Ha. The two terms of the bracket are $-2.6449\times2.0349=-5.382$ and $2\times3.65067\times0.7371=+5.382$, which cancel. At the minimum of $D$, $\theta'=\sqrt{2\times1.7461}=1.8687$ bohr⁻¹, $\cos^2\theta=1.3916/3.65067=0.3812$ and $\sin2\theta=2\sqrt{0.3812\times0.6188}=0.9714$, so

$$v_P'(r_m)=-2\times3.65067\times1.8687\times0.9714=-13.25\ \text{Ha/bohr}.$$

The maximum of $v_{\rm kin}-v_{\rm resp}$ is computed at $1.1075$ bohr, on the minimum of $D$.

The peaks are $5.13$ Ha ($139.6$ eV) at $0.872$ bohr ($0.461$ Å) for Be and $40.05$ Ha ($1090$ eV) at $0.224$ bohr ($0.118$ Å) for Ne. They exceed the bound on $v_{\rm resp}$ by $5.129-3.651=1.478$ Ha and $40.047-29.808=10.239$ Ha, so the response part alone cannot reach either height. From the nucleus to the peak, $v_{\rm kin}$ gains $2.070$ Ha while $v_{\rm resp}$ loses $0.444$ Ha in Be; in Ne the figures are $17.841-0.962=16.88$ Ha gained and $28.252-22.206=6.05$ Ha lost. The kinetic part therefore makes the peak, yet at the peak it is the smaller share: $40\%$ of $v_P$ in Be and $45\%$ in Ne. The response part is a step that descends from near the core gap as the weight passes from K to L.

Neon has three shells and a centrifugal term, so no single angle exists and the proof of part (f) does not carry over. The table nevertheless shows the same order of radii. The peak lies just $0.005$ bohr outside the 2s node, a margin that nothing derived here guarantees.

The peak lies in the K/L transition region but inside all three boundary definitions. Its radius is $0.787$ (Be) and $0.726$ (Ne) of the radius of minimum $D$, $0.83$ and $0.80$ of the radius where $w_{1s}=\tfrac12$, and $0.88$ and $0.84$ of the two-electron radius. At the minimum of $D$ the potential has dropped to $61\%$ (Be) and $71\%$ (Ne) of the peak, below its nuclear value in both atoms. The kinetic maximum encloses $1.98$ electrons in both and lies $3\%$ (Be) and $1\%$ (Ne) inside the two-electron radius; this is an observation on two atoms, not a derived rule.

The response part cannot be dropped from the potential although it is absent from $T_P=\int Dv_{\rm kin}\,dr$, which is $14.30942-13.36496=0.94446$ Ha for Be and $38.29057$ Ha for Ne. When $v_s$ of Be is perturbed by $\lambda\exp[-(r-r_p)^2/(0.4r_p)^2]$, with $r_p$ the peak radius and $\lambda$ in Ha, and the orbitals are recomputed, $dT_P/d\lambda=-0.4228$. The integral $\int v_P\,(\partial D/\partial\lambda)\,dr$ gives the same figure, whereas $v_{\rm kin}$ alone gives $-0.2276$, or $54\%$ of it; for Ne the figures are $-2.1817$ and $-1.2711$, or $58\%$. The share depends on the probe: with $\lambda e^{-r/r_p}$ it is $0.1126/0.3711=30\%$ for Be and $1.2076/2.2070=55\%$ for Ne.

The numerical check tests the functional derivative, the occupation derivative that fixes the constant, the equation for $\sqrt D$, the scaling relation, the limits and the beryllium $\theta$ relations, and it compares both parts with a three-dimensional Gaussian-basis calculation, which deviates by at most $7\times10^{-4}$ Ha at six radii per atom. The digits shown serve the arithmetic and describe the LDA density; how far the peaks move with another functional has not been computed, while the formulas and inequalities derived in parts (a) to (f), though not the numerical values or the single-maximum finding quoted there, hold for any local $v_s$ meeting the stated assumptions.

## Output of the numerical check

The Python program itself is not reproduced here. It printed:

```
== Be, LDA (Slater+VWN5), Z = 4; energies in Ha, lengths in bohr
E_total = -14.44721 Ha
eps: 1s -3.85641, 2s -0.20574 Ha
T_s = 14.30942, T_W = 13.36496, T_P = 0.94446 Ha
e_H - e_1s = 3.65067 Ha
T_P from scaling relation = 0.94446 Ha
lowest eigenvalue of v_s + v_P = -0.20574 Ha
dT_P/df_H = 0.33560, <v_P>_H = 0.33560 Ha
Gaussian probe: dT_P/dlam -0.4228, int v_P dD -0.4228, v_kin only -0.2276 (Ha/Ha)
exponential probe: dT_P/dlam -0.3711, int v_P dD -0.3711, v_kin only -0.1126 (Ha/Ha)
u'(0): 1s 14.4972, 2s -2.9742 bohr^-3/2
r = 0: v_kin 0.0000, v_resp 3.5032, v_P 3.5032 Ha
r^2 v_P at r = 10 bohr: 0.0000 Ha bohr^2; local maxima of v_P: 1
point        r/bohr  N_inside  v_kin/Ha v_resp/Ha   v_P/Ha
max D (K)    0.2657    0.6291    0.0239    3.5363    3.5602
2s node      0.5989    1.6206    0.4772    3.6507    4.1278
max v_P      0.8718    1.9268    2.0704    3.0588    5.1292
max v_kin    0.9626    1.9834    2.3393    2.4630    4.8023
N = 2        0.9925    2.0000    2.3085    2.2378    4.5463
w_1s = 1/2   1.0465    2.0287    2.1116    1.8253    3.9370
min D        1.1075    2.0601    1.7461    1.3916    3.1377
peak: 139.57 eV at 0.4613 angstrom; r(max v_P)/r(min D) = 0.787
at max v_P: theta' 2.0349 1/bohr, sin 2theta 0.7371, D'/D -2.6449 1/bohr
max of v_kin - v_resp at 1.1075 bohr; v_P' at min D -13.2535 Ha/bohr
Gaussian basis: E -14.44721 Ha, v_P at peak 5.129 Ha, max deviation 6.9e-04 Ha
== Ne, LDA (Slater+VWN5), Z = 10; energies in Ha, lengths in bohr
E_total = -128.23348 Ha
eps: 1s -30.30585, 2s -1.32281, 2p -0.49803 Ha
T_s = 127.73867, T_W = 89.44810, T_P = 38.29057 Ha
e_H - e_1s = 29.80782 Ha
T_P from scaling relation = 38.29057 Ha
lowest eigenvalue of v_s + v_P = -0.49803 Ha
dT_P/df_H = 4.47841, <v_P>_H = 4.47841 Ha
Gaussian probe: dT_P/dlam -2.1817, int v_P dD -2.1817, v_kin only -1.2711 (Ha/Ha)
exponential probe: dT_P/dlam -2.2070, int v_P dD -2.2070, v_kin only -1.2076 (Ha/Ha)
u'(0): 1s 60.4481, 2s -14.3955 bohr^-3/2; a(2p) = 28.7362 bohr^-5/2
r = 0: v_kin 0.9624, v_resp 28.2523, v_P 29.2147 Ha
r^2 v_P at r = 10 bohr: 1.0012 Ha bohr^2; local maxima of v_P: 1
point        r/bohr  N_inside  v_kin/Ha v_resp/Ha   v_P/Ha
max D (K)    0.1049    0.6868    4.3718   28.0866   32.4584
2s node      0.2190    1.7088   17.3012   22.7141   40.0153
max v_P      0.2237    1.7392   17.8407   22.2060   40.0467
max v_kin    0.2647    1.9840   20.3294   16.8415   37.1709
N = 2        0.2676    2.0000   20.3165   16.4284   36.7449
w_1s = 1/2   0.2781    2.0570   20.0581   14.9276   34.9857
min D        0.3082    2.2172   17.7815   10.7944   28.5760
peak: 1089.73 eV at 0.1184 angstrom; r(max v_P)/r(min D) = 0.726
Gaussian basis: E -128.23348 Ha, v_P at peak 40.046 Ha, max deviation 6.1e-04 Ha
every check passed
```
